# Reading field, width and masses from a semipolar InGaN quantum well

A reverse-bias sweep of the absorption edge, one ratio of absorption strengths and the known band gap together fix, in a simple model, the internal field, the width and both carrier masses of a quantum well. The inversion below is worked out for a model semipolar InGaN well, whose field is low enough for second-order perturbation theory. The same parameters then predict how a wide well on the same plane loses its electron–hole overlap.

## The problem

The well lies in a depleted region of assumed fixed thickness $d=$ 100 nm with one permittivity and fixed interface charges. A reverse-bias step $U$, counted from the operating point, then changes the field everywhere in that region by $U/d$. The device is oriented so that this change opposes the well field:

$$F(U)=F_0-\frac{U}{d},\qquad F_0>0 .$$

The following readings were made for this exercise and rounded as data are.

| Reading | Value | Standard error |
|---|---|---|
| edge energy $E_0$ at $U=0$ | 2947.28 meV | 0.05 meV |
| edge energy $E_1$ at $U=$ 3 V | 2950.60 meV | 0.05 meV |
| edge energy $E_2$ at $U=$ 6.00 V | 2948.92 meV | 0.05 meV |
| strength ratio $\rho=O^2(E_0)/O^2(E_1)$ | 0.968 | 0.002 |
| band gap $E_g$ of the strained well material | 2700 meV | 5 meV |

Here $O^2(E_j)$ is the squared overlap of the electron and hole envelopes at the bias of reading $E_j$. All other factors have been divided out of the absorption strengths. The errors are independent.

**Find** $F_0$, the width $L$, and the masses $m_e$ and $m_h$, each with its error.

## The forward model

Premises: one parabolic band for each carrier, hard walls, a uniform field in the well, no free carriers and no electron–hole attraction. Let $e>0$, let $z$ run from the centre of the well, and let the potential energy be $+eFz$ for the electron and $-eFz$ for the hole.

With $\xi=z/L$ and energies in units of $\hbar^2/(mL^2)$, each carrier obeys

$$\left(-\tfrac12\frac{d^2}{d\xi^2}\pm\lambda\xi\right)\psi=\varepsilon\psi,\qquad \lambda=\frac{m\,eFL^3}{\hbar^2},\qquad \psi(\pm\tfrac12)=0 .$$

At zero field $\varphi_0=\sqrt2\cos\pi\xi$ and $\varepsilon=\pi^2/2$. The first-order correction for the plus sign is $\lambda\varphi_1$, where

$$-\tfrac12\varphi_1''-\tfrac{\pi^2}{2}\varphi_1=-\xi\varphi_0 .$$

The odd solution that vanishes at both walls is

$$\varphi_1=\frac{\sqrt2}{2\pi}\left[\left(\xi^2-\tfrac14\right)\sin\pi\xi+\frac{\xi}{\pi}\cos\pi\xi\right].$$

Two integrals follow:

$$A=-\int\varphi_0\,\xi\,\varphi_1\,d\xi=\frac{1}{24\pi^2}\left(\frac{15}{\pi^2}-1\right),$$

$$B=\int\varphi_1^2\,d\xi=\frac{1}{2\pi^2}\left(\frac1{60}+\frac1{24\pi^2}-\frac{7}{4\pi^4}\right).$$

**Energy.** Each level moves by $-A\lambda^2$ in its own unit. With $M=m_e+m_h$ the edge is

$$E=E_f-kF^2,\qquad k=\frac{A\,M e^2L^4}{\hbar^2},$$

where $E_f$ is the edge energy at zero field.

**Overlap.** The electron shifts one way and the hole the other, so their first-order corrections are $\lambda_e\varphi_1$ and $-\lambda_h\varphi_1$. Normalisation lowers the weight of $\varphi_0$ to $1-B\lambda^2/2$ in each state. The overlap is therefore $1-\tfrac12B(\lambda_e+\lambda_h)^2$ to second order, and

$$O^2=1-bF^2,\qquad b=\frac{B\,M^2e^2L^6}{\hbar^4}.$$

Both coefficients, $k$ and $b$, contain the masses through the sum $M$ alone. To separate the masses, use the confinement energy at zero field, which contains the reduced mass $m_r=m_em_h/M$:

$$C=E_f-E_g=\frac{\pi^2\hbar^2}{2m_rL^2}.$$

## The inversion

**Step 1: field and curvature.** Let $g$ be the field change per bias step, here 0.0300 V/nm, and form

$$D=2E_1-E_0-E_2,\qquad P=E_2-E_0 .$$

Inserting the parabola gives

$$k=\frac{D}{2g^2},\qquad x\equiv\frac{F_0}{g}=1+\frac{P}{2D},\qquad E_f=E_1+\frac{P^2}{8D}.$$

The readings give $D=$ 5.00 meV and $P=$ 1.64 meV. Hence $F_0=$ 0.0349 V/nm and $E_f=$ 2950.67 meV.

**Step 2: overlap coefficient.** The fields at the first two readings are $gx$ and $g(x-1)$. Solving the strength ratio for $b$ gives

$$b=\frac{1-\rho}{g^2N},\qquad N=x^2-\rho(x-1)^2 .$$

**Step 3: width and mass sum.** The coefficient $k$ varies as $ML^4$ and $b$ as $M^2L^6$. Their combination $k^2/b$ is free of mass, so

$$L=\frac{\sqrt B}{A}\,\frac{k}{e\sqrt b},\qquad M=\frac{\hbar^2e^2A^3}{B^2}\,\frac{b^2}{k^3}.$$

The results are $L=$ 2.98 nm and $M=$ 1.23 $m_0$, with $m_0$ the free-electron mass.

**Step 4: separate masses.** The confinement energy is $C=$ 251 meV, which gives $m_r=$ 0.169 $m_0$. Since $m_em_h=m_rM$, both masses are roots of

$$m^2-Mm+m_rM=0,\qquad m=\frac M2\left(1\pm\sqrt{1-\frac{4m_r}{M}}\right).$$

The data are symmetric under exchange of the two masses. The model assigns the heavier root to the hole, so $m_e=$ 0.203 $m_0$ and $m_h=$ 1.02 $m_0$.

## How the data errors carry through

Let each edge energy have standard error $\sigma$. The coefficients of $(E_0,E_1,E_2)$ are $(-1,2,-1)$ in $D$ and $(-1,0,1)$ in $P$. Their scalar product is zero, so $D$ and $P$ are uncorrelated, with

$$\sigma_D=\sqrt6\,\sigma,\qquad \sigma_P=\sqrt2\,\sigma .$$

To first order in the errors,

$$\delta x=\frac{\delta P}{2D}-\frac{P\,\delta D}{2D^2},$$

$$\frac{\delta b}{b}=-\left[\frac1{1-\rho}-\frac{(x-1)^2}{N}\right]\delta\rho-\frac{2x-2\rho(x-1)}{N}\,\delta x .$$

The power laws of Step 3 then give

$$\frac{\delta L}{L}=\frac{\delta D}{D}-\frac12\frac{\delta b}{b},\qquad
\frac{\delta M}{M}=2\frac{\delta b}{b}-3\frac{\delta D}{D}.$$

The error of $E_f$ is less than one fiftieth of that of $E_g$ and is left out of $C$, so

$$\frac{\delta m_r}{m_r}=\frac{\delta E_g}{C}-2\frac{\delta L}{L}.$$

Differentiating the quadratic equation gives, for either mass,

$$\delta m=\frac{(m-m_r)\,\delta M-M\,\delta m_r}{2m-M}.$$

The errors of $M$ and $m_r$ share the sources $\rho$, $D$ and $P$. Add the contributions of one source with their signs first, and then combine different sources as a root sum of squares. The table lists the change in percent when each source rises by one standard error.

| Result | $\rho$ | $D$ | $P$ | $E_g$ | Combined |
|---|---|---|---|---|---|
| $F_0$ | 0 | -0.3 | 0.6 | 0 | 0.7 |
| $L$ | 3.1 | 2.1 | 0.5 | 0 | 3.8 |
| $M$ | -12.5 | -6.1 | -2.1 | 0 | 14.1 |
| $m_r$ | -6.2 | -4.3 | -1.1 | 2.0 | 7.9 |
| $m_e$ | -4.7 | -3.8 | -0.8 | 2.5 | 6.6 |
| $m_h$ | -14.0 | -6.6 | -2.4 | -0.5 | 15.7 |

The answers are therefore

- $F_0=$ 0.0349 ± 2 × 10⁻⁴ V/nm
- $L=$ 2.98 ± 0.11 nm
- $m_e=$ 0.203 ± 0.013 $m_0$
- $m_h=$ 1.02 ± 0.16 $m_0$

The strength ratio is the largest source of error for $L$, $M$ and $m_h$. A better value of $\rho$ therefore improves the hole mass more than an equal fractional improvement of any other reading.

## Checking the weak-field step

The inversion dropped terms of fourth order in the field. To test this, diagonalise the two hard-wall Hamiltonians at the inferred parameters in a basis of 12 sine functions. At $U=0$, where the field magnitude is largest among the three readings, the edge differs from the parabola by 0.034 meV. The strength ratio differs from the reading by 0.0013. Both differences are smaller than the standard errors of the readings.

## Consequence for a wide well

Take a second model well with the same field, gap and masses, but an assumed width $W=$ 12 nm. When each carrier's classical turning point lies well before the far wall, the carrier sits in a triangular well at its own wall. At distance $s$ from that wall,

$$\psi\propto\mathrm{Ai}\!\left(\frac{s}{\ell}-a_1\right),\qquad \ell=\left(\frac{\hbar^2}{2m\,eF_0}\right)^{1/3},$$

where $-a_1$ is the first zero of the Airy function and $a_1=$ 2.338. The confinement energy is $a_1eF_0\ell$. Electron and hole sit at opposite walls, which lowers the edge by $eF_0W$:

$$E=E_g-eF_0W+a_1\left[\frac{(\hbar eF_0)^2}{2}\right]^{1/3}\left(m_e^{-1/3}+m_h^{-1/3}\right).$$

This gives 2507 meV.

For the overlap, let $s$ be the distance from the electron's wall. The leading exponent of the product of the two Airy tails is $-\Phi$, with

$$\Phi(s)=\frac{2\sqrt{2eF_0}}{3\hbar}\left[\sqrt{m_e}\,s^{3/2}+\sqrt{m_h}\,(W-s)^{3/2}\right].$$

Its minimum lies at $s=m_hW/M$, where the bracket equals $\sqrt{m_r}\,W^{3/2}$. Squaring the overlap doubles the exponent. For $W\to\infty$ at fixed field, the leading exponential is

$$O^2\sim\exp\!\left[-\frac{4\sqrt{2m_reF_0}}{3\hbar}W^{3/2}\right]=\exp\!\left[-\left(\frac{W}{L_c}\right)^{3/2}\right],$$

$$L_c=\left(\frac{3\hbar}{4\sqrt{2m_reF_0}}\right)^{2/3}.$$

The inferred values give $L_c=$ 1.54 nm. Since $L_c\propto(m_rF_0)^{-1/3}$, its error follows from

$$\frac{\delta L_c}{L_c}=-\frac13\left(\frac{\delta m_r}{m_r}+\frac{\delta x}{x}\right),$$

and amounts to 2.7 percent.

The leading exponential omits the prefactor and lower powers of $W$ in the exponent. At the assumed width it equals 3.3 × 10⁻¹⁰, while diagonalisation in 60 sine functions gives $O^2=$ 1.1 × 10⁻⁴. Use $L_c$ for the asymptotic scaling with width, and the diagonalised value for the absorption strength of this wide well.